# Spin contamination from determinant preconditioners in Davidson iterations, and its cure: verification in Python

```python
# Result under test: a Davidson preconditioner P = 1/(theta - D), diagonal in
# determinants, commutes with S^2 if and only if D is the same for all spin
# arrangements of a spatial configuration. The true diagonal of H violates
# this through open-shell exchange; the mean exchange integral K over the
# open-shell pairs of each configuration restores it.
# theta: Ritz value; D: determinant energies; M: S_z eigenvalue.
# Example: V2+ ion, three electrons outside a frozen core, in 3d, 4s, 4p for
# the structural tests and in 3d alone for the short Davidson comparison.
import numpy as np
from scipy.linalg import eigh
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import connected_components
from scipy.constants import physical_constants
from pyscf import gto, scf
from pyscf.fci import direct_spin1, spin_op

EV = physical_constants["Hartree energy in eV"][0]


def atomic_orbitals():
    """Hartree-Fock for the average energy of 3d^3, by symmetry blocks."""
    mol = gto.M(atom="V 0 0 0", basis="def2-svp", charge=2, spin=3, verbose=0)
    overlap = mol.intor("int1e_ovlp")
    hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    eri = mol.intor("int2e", aosym="s1")
    blocks = {}
    for i, lab in enumerate(mol.ao_labels(fmt=None)):
        blocks.setdefault((lab[2][-1], lab[3]), []).append(i)

    def field(dm):
        coul = np.einsum("pqrs,rs->pq", eri, dm)
        exch = np.einsum("prqs,rs->pq", eri, dm)
        return coul - 0.5 * exch

    n_d = 3
    pair_factor = (n_d - 1) / n_d * 10 / 9
    closed = np.array(scf.hf.init_guess_by_minao(mol))
    opened = np.zeros_like(closed)
    converged = False
    for _ in range(400):
        g_closed, g_open = field(closed), field(opened)
        f_closed = hcore + g_closed + g_open
        f_open = hcore + g_closed + pair_factor * g_open
        orbs = {}
        new_closed = np.zeros_like(closed)
        new_open = np.zeros_like(closed)
        for key, idx in blocks.items():
            fock = f_open if key[0] == "d" else f_closed
            sub = np.ix_(idx, idx)
            _, vec = eigh(fock[sub], overlap[sub])
            for k in range(vec.shape[1]):
                if vec[np.argmax(abs(vec[:, k])), k] < 0:
                    vec[:, k] *= -1
            full = np.zeros((len(hcore), vec.shape[1]))
            full[idx] = vec
            orbs[key] = full
            n_core = {"s": 3, "p": 2}.get(key[0], 0)
            new_closed += 2 * full[:, :n_core] @ full[:, :n_core].T
            if key[0] == "d":
                new_open += n_d / 5 * np.outer(full[:, 0], full[:, 0])
        change = max(abs(new_closed - closed).max(),
                     abs(new_open - opened).max())
        closed = 0.5 * (closed + new_closed)
        opened = 0.5 * (opened + new_open)
        if change < 1e-9:
            converged = True
            break
    assert converged
    d_names = [key[1] for key in orbs if key[0] == "d"]
    cols = [orbs[("d", m)][:, 0] for m in d_names]
    cols += [orbs[key][:, 3] for key in orbs if key[0] == "s"]
    cols += [orbs[key][:, 2] for key in orbs if key[0] == "p"]
    c = np.array(cols).T
    assert np.allclose(c.T @ overlap @ c, np.eye(c.shape[1]), atol=1e-8)
    h_act = c.T @ (hcore + field(new_closed)) @ c
    eri_act = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, c, c, c, c,
                        optimize=True)
    return d_names, h_act, eri_act


def strings(norb, nocc):
    return [s for s in range(2**norb) if bin(s).count("1") == nocc]


def ci_matrices(h, eri, nelec):
    """Dense H and S^2 from operator action, and spin occupations."""
    norb = len(h)
    sa, sb = strings(norb, nelec[0]), strings(norb, nelec[1])
    shape, dim = (len(sa), len(sb)), len(sa) * len(sb)
    h2 = direct_spin1.absorb_h1e(h, eri, norb, nelec, 0.5)
    ham, s2 = np.zeros((dim, dim)), np.zeros((dim, dim))
    for i in range(dim):
        unit = np.zeros(dim)
        unit[i] = 1
        unit = unit.reshape(shape)
        ham[:, i] = np.asarray(
            direct_spin1.contract_2e(h2, unit, norb, nelec)).ravel()
        s2[:, i] = np.asarray(
            spin_op.contract_ss(unit, norb, nelec)).ravel()
    bits = [[[s >> p & 1 for p in range(norb)] for s in x] for x in (sa, sb)]
    na = np.repeat(np.array(bits[0]), len(sb), axis=0)
    nb = np.tile(np.array(bits[1]), (len(sa), 1))
    return ham, s2, na, nb


def diagonal_formula(h, eri, na, nb, average):
    """Determinant energies from J, K; optionally with mean open-shell K."""
    coul = np.einsum("ppqq->pq", eri)
    exch = np.einsum("pqqp->pq", eri)
    out = []
    for a, b in zip(na, nb):
        n, s = a + b, a - b
        e = np.diag(h) @ n + np.diag(coul) @ (n == 2)
        e += np.sum(np.triu(coul - exch / 2, 1) * np.outer(n, n))
        if average:
            op = np.flatnonzero(n == 1)
            if len(op) > 1:
                k_mean = exch[np.ix_(op, op)][np.triu_indices(len(op), 1)].mean()
                m = s.sum() / 2
                e -= k_mean * (4 * m**2 - len(op)) / 4
        else:
            e -= 0.5 * np.sum(np.triu(exch, 1) * np.outer(s, s))
        out.append(e)
    return np.array(out)


def spin_spaces(s2):
    """Bases of the doublet and quartet spaces of three electrons."""
    val, vec = eigh(s2)
    is_d, is_q = abs(val - 0.75) < 1e-8, abs(val - 3.75) < 1e-8
    assert np.all(is_d | is_q)
    return vec[:, is_d], vec[:, is_q]


def commutator(s2, diag, theta):
    p = np.diag(1 / (theta - diag))
    return s2 @ p - p @ s2


def correction(residual, diag, theta):
    """Usual Davidson correction; only tiny denominators are replaced."""
    gap = diag - theta
    gap = np.where(abs(gap) < 1e-4, 1e-4, gap)
    return -residual / gap


def davidson(ham, diag, start, quartets, lowest=None, clean=False):
    """Lowest root. If lowest is given, the denominators are D - omega with
    omega 0.05 Eh below both theta and lowest, hence always positive.
    clean=True removes quartet components from each new basis vector."""
    basis = (start / np.linalg.norm(start))[:, None]
    history = []
    for _ in range(220):
        val, vec = eigh(basis.T @ ham @ basis)
        theta, c = val[0], basis @ vec[:, 0]
        r = ham @ c - theta * c
        weight = np.sum((quartets.T @ c)**2)
        history.append((theta, weight))
        if np.linalg.norm(r) < 1e-5:
            return history
        if lowest is None:
            t = correction(r, diag, theta)
        else:
            t = -r / (diag - min(theta, lowest) + 0.05)
        t /= np.linalg.norm(t)
        for _ in range(3):
            if clean:
                t -= quartets @ (quartets.T @ t)
            t -= basis @ (basis.T @ t)
            t /= np.linalg.norm(t)
        basis = np.column_stack([basis, t])
    raise AssertionError("Davidson did not converge")


names, h, eri = atomic_orbitals()
K = np.einsum("pqqp->pq", eri)
H, S2, na, nb = ci_matrices(h, eri, (2, 1))
dim = len(H)
occ = na + nb
D = np.diag(H).copy()

# Diagonal formula, and mean integrals against mean determinant energies.
assert np.allclose(D, diagonal_formula(h, eri, na, nb, False), atol=1e-9)
configs, label = np.unique(occ, axis=0, return_inverse=True)
label = np.asarray(label).ravel()
mean_D = np.array([D[label == k].mean() for k in range(len(configs))])[label]
D_avg = diagonal_formula(h, eri, na, nb, True)
assert np.allclose(D_avg, mean_D, atol=1e-9)

# S^2 connects precisely the spin arrangements within each configuration.
off = S2 - np.diag(np.diag(S2))
linked = abs(off) > 1e-8
assert np.allclose(abs(off[linked]), 1, atol=1e-9)
n_comp, comp = connected_components(csr_matrix(linked), directed=False)
assert n_comp == len(configs)
assert all(len(set(comp[label == k])) == 1 for k in range(len(configs)))
assert abs(H @ S2 - S2 @ H).max() < 1e-8

# Reference states by direct diagonalization in each spin space.
doublets, quartets = spin_spaces(S2)
e_doub = eigh(doublets.T @ H @ doublets, eigvals_only=True)
e_quar = eigh(quartets.T @ H @ quartets, eigvals_only=True)
E2, E4 = e_doub[0], e_quar[0]
assert E4 < E2
deg2, deg4 = np.sum(e_doub - E2 < 1e-6), np.sum(e_quar - E4 < 1e-6)

# Commutators at a shift safely below every determinant energy.
shift = D.min() - 0.1
com_raw = np.linalg.norm(commutator(S2, D, shift))
com_avg = np.linalg.norm(commutator(S2, D_avg, shift))
assert com_raw > 1e-3 and com_avg < 1e-8

# Three-determinant example and an equal-exchange counterexample.
xy, yz, xz = (names.index(x) for x in ("xy", "yz", "xz"))
z2 = next(i for i, x in enumerate(names) if x.startswith("z"))


def members(orbitals):
    target = np.zeros(len(h), dtype=int)
    target[list(orbitals)] = 1
    return np.flatnonzero((occ == target).all(axis=1))


trio = members((yz, z2, xz))
i_xz = next(i for i in trio if nb[i, xz])
i_z2 = next(i for i in trio if nb[i, z2])
assert abs((D[i_xz] - D[i_z2]) - (K[xz, yz] - K[yz, z2])) < 1e-9
equal = members((xy, yz, xz))
assert np.ptp(D[equal]) < 1e-7
_, v3 = eigh(S2[np.ix_(trio, trio)])
phase = dict(zip(trio, np.sign(v3[:, -1])))
r3 = np.zeros(dim)
r3[i_xz], r3[i_z2] = phase[i_xz] / 2**0.5, -phase[i_z2] / 2**0.5
assert np.linalg.norm(quartets.T @ r3) < 1e-8
t3 = r3 / (E2 - D)
w_direct = np.sum((quartets.T @ t3)**2) / (t3 @ t3)
g1, g2 = D[i_xz] - E2, D[i_z2] - E2
w_formula = (g1 - g2)**2 / (3 * (g1**2 + g2**2))
assert w_direct > 1e-5 and abs(w_direct - w_formula) < 1e-8
t3a = r3 / (E2 - D_avg)
assert np.linalg.norm(quartets.T @ t3a) / np.linalg.norm(t3a) < 1e-8

# First Davidson correction from a generic pure doublet on 3d^3.
rng = np.random.default_rng(7)
start = rng.normal(size=dim) * (occ[:, :5].sum(axis=1) == 3)
start = doublets @ (doublets.T @ start)
start /= np.linalg.norm(start)
theta0 = start @ H @ start
r0 = H @ start - theta0 * start
assert np.linalg.norm(quartets.T @ r0) < 1e-8
leak = []
for diag in (D, D_avg):
    t0 = correction(r0, diag, theta0)
    leak.append(np.sum((quartets.T @ t0)**2) / (t0 @ t0))
assert leak[0] > 1e-5 and leak[1] < 1e-14

# Long runs. The end of the uncleaned averaged run depends on rounding, so it
# is reported and not asserted; removing quartet noise must give the doublet.
long_raw = davidson(H, D, start, quartets)
long_avg = davidson(H, D_avg, start, quartets)
long_clean = davidson(H, D_avg, start, quartets, clean=True)
assert abs(long_raw[-1][0] - E4) < 1e-6 and long_raw[-1][1] > 1 - 1e-5
assert abs(long_clean[-1][0] - E2) < 1e-6

# Short runs in 3d alone, one reflection-symmetry sector, no spin projection.
h5, eri5 = h[:5, :5], eri[:5, :5, :5, :5]
H5, S5, na5, nb5 = ci_matrices(h5, eri5, (2, 1))
occ5 = na5 + nb5
D5 = np.diag(H5).copy()
D5_avg = diagonal_formula(h5, eri5, na5, nb5, True)
doub5, quar5 = spin_spaces(S5)
E2d = eigh(doub5.T @ H5 @ doub5, eigvals_only=True)[0]
E4d = eigh(quar5.T @ H5 @ quar5, eigvals_only=True)[0]
odd_x = (occ5[:, xy] + occ5[:, xz]) % 2 == 1
odd_y = (occ5[:, xy] + occ5[:, yz]) % 2 == 1
sector = odd_x & odd_y
assert abs(H5[np.ix_(sector, ~sector)]).max() < 1e-8
start5 = doub5 @ (doub5.T @ (rng.normal(size=len(H5)) * sector))
run_raw = davidson(H5, D5, start5, quar5, lowest=D5.min())
run_avg = davidson(H5, D5_avg, start5, quar5, lowest=D5.min())
assert abs(run_raw[-1][0] - E4d) < 1e-6
assert abs(3 * (run_raw[-1][1] - 1)) < 1e-5
assert abs(run_avg[-1][0] - E2d) < 1e-6
assert max(3 * x[1] for x in run_avg) < 1e-6

# Two open shells at M=0 do not leak.
H11, S11, _, _ = ci_matrices(h, eri, (1, 1))
D11 = np.diag(H11)
com_two = np.linalg.norm(commutator(S11, D11, D11.min() - 0.1))
assert com_two < 1e-8

# Four d electrons at M=0: singlets leak to quintets, never triplets.
H22, S22, _, _ = ci_matrices(h5, eri5, (2, 2))
D22 = np.diag(H22)
P22 = np.diag(1 / (D22.min() - 0.1 - D22))
sv, vv = eigh(S22)
spin = {s: vv[:, abs(sv - s * (s + 1)) < 1e-7] for s in (0, 1, 2)}
to_triplet = np.linalg.norm(spin[1].T @ P22 @ spin[0])
to_quintet = np.linalg.norm(spin[2].T @ P22 @ spin[0])
assert to_triplet < 1e-8 and to_quintet > 1e-4

print("V2+, def2-SVP, frozen core; orbitals in 3d,4s,4p space:", len(h))
print("determinants at M=1/2:", dim, " configurations:", len(configs))
print(f"degeneracy at fixed M: quartet {deg4}, doublet {deg2}")
print(f"doublet minus quartet = {1000*(E2-E4):.3f} mEh = {(E2-E4)*EV:.3f} eV")
print(f"K(xz,yz) = {1000*K[xz,yz]:.3f} mEh")
print(f"K(yz,z2) = {1000*K[yz,z2]:.3f} mEh")
print(f"K(xz,z2) = {1000*K[xz,z2]:.3f} mEh")
print(f"mean of these three K = {1000*(K[xz,yz]+K[yz,z2]+K[xz,z2])/3:.3f} mEh")
print(f"gap D-theta, beta in xz = {1000*g1:.3f} mEh")
print(f"gap D-theta, beta in z2 = {1000*g2:.3f} mEh")
print(f"averaged gap of this configuration = {1000*(D_avg[i_xz]-E2):.3f} mEh")
print(f"quartet weight, formula = {w_formula:.6f}")
print(f"quartet weight, projection = {w_direct:.6f}")
print(f"K(xy,yz), K(xy,xz) = {1000*K[xy,yz]:.3f}, {1000*K[xy,xz]:.3f} mEh")
print(f"spread of D in xy,yz,xz = {1000*np.ptp(D[equal]):.1e} mEh")
print(f"commutator norm, true diagonal = {com_raw:.4f} 1/Eh")
print(f"commutator norm, averaged = {com_avg:.1e} 1/Eh")
print(f"first correction quartet weight, true diagonal = {leak[0]:.6f}")
print(f"first correction quartet weight, averaged = {leak[1]:.1e}")
print(f"two-electron M=0 commutator norm = {com_two:.1e} 1/Eh")
print(f"four-electron singlet to triplet norm = {to_triplet:.1e} 1/Eh")
print(f"four-electron singlet to quintet norm = {to_quintet:.4f} 1/Eh")
print("long runs: last step, E-E(quartet) in mEh, quartet weight")
for title, run in (("true diagonal", long_raw), ("averaged", long_avg),
                   ("averaged, cleaned", long_clean)):
    e, w = run[-1]
    print(f"  {title}: {len(run)-1}, {1000*(e-E4):.5f}, {w:.1e}")
print("long averaged run, not cleaned: step, quartet weight")
for k in sorted({int(x) for x in np.linspace(0, len(long_avg) - 1, 7)}):
    print(f"{k:3d} {long_avg[k][1]:.1e}")
print(f"3d only: determinants {len(H5)}, in sector {sector.sum()}")
print(f"3d only: gap = {1000*(E2d-E4d):.3f} mEh = {(E2d-E4d)*EV:.3f} eV")
for title, run in (("true diagonal", run_raw), ("averaged", run_avg)):
    print(f"3d only, {title}: step, E-E(quartet) in mEh, <S^2>")
    picks = {0, 1, 2, 3, 5, 7, 9, len(run) - 1}
    for k in sorted(x for x in picks if x < len(run)):
        print(f"{k:3d} {1000*(run[k][0]-E4d):12.5f} {0.75+3*run[k][1]:.8f}")
dev = max(3 * x[1] for x in run_avg)
print(f"largest <S^2> error in 3d averaged run = {dev:.1e}")
print("tests ok")
```

Printed output:

```
V2+, def2-SVP, frozen core; orbitals in 3d,4s,4p space: 9
determinants at M=1/2: 324  configurations: 156
degeneracy at fixed M: quartet 7, doublet 9
doublet minus quartet = 66.715 mEh = 1.815 eV
K(xz,yz) = 29.640 mEh
K(yz,z2) = 20.793 mEh
K(xz,z2) = 20.793 mEh
mean of these three K = 23.742 mEh
gap D-theta, beta in xz = 36.854 mEh
gap D-theta, beta in z2 = 28.008 mEh
averaged gap of this configuration = 33.905 mEh
quartet weight, formula = 0.012175
quartet weight, projection = 0.012175
K(xy,yz), K(xy,xz) = 29.640, 29.640 mEh
spread of D in xy,yz,xz = 0.0e+00 mEh
commutator norm, true diagonal = 5.4114 1/Eh
commutator norm, averaged = 0.0e+00 1/Eh
first correction quartet weight, true diagonal = 0.000388
first correction quartet weight, averaged = 2.9e-30
two-electron M=0 commutator norm = 0.0e+00 1/Eh
four-electron singlet to triplet norm = 3.8e-14 1/Eh
four-electron singlet to quintet norm = 1.6805 1/Eh
long runs: last step, E-E(quartet) in mEh, quartet weight
  true diagonal: 12, 0.00000, 1.0e+00
  averaged: 29, 0.00000, 1.0e+00
  averaged, cleaned: 30, 66.71504, 2.6e-32
long averaged run, not cleaned: step, quartet weight
  0 1.2e-31
  4 1.6e-28
  9 2.2e-23
 14 4.7e-19
 19 1.8e-09
 24 1.0e+00
 29 1.0e+00
3d only: determinants 50, in sector 13
3d only: gap = 66.802 mEh = 1.818 eV
3d only, true diagonal: step, E-E(quartet) in mEh, <S^2>
  0    117.87398 0.75000000
  1     87.46925 0.75002221
  2     84.17421 0.75015616
  3     67.23397 0.75003190
  5     66.78466 0.75149197
  7      0.24576 3.74862874
  9      0.00001 3.74999960
 10      0.00000 3.75000000
3d only, averaged: step, E-E(quartet) in mEh, <S^2>
  0    117.87398 0.75000000
  1     87.62915 0.75000000
  2     84.91989 0.75000000
  3     67.32707 0.75000000
  5     66.81195 0.75000000
  6     66.80227 0.75000000
largest <S^2> error in 3d averaged run = 3.7e-23
tests ok
```
